# Band-edge exciton fine structure of a CdSe nanocrystal: a program that tests the result

```python
"""Band-edge exciton fine structure of a CdSe-like nanocrystal.

Result under test: the 1S electron (Pauli matrices sigma) and the 1S3/2 hole
quartet (spin-3/2 matrices M) obey, apart from a common shift,
    H = -eta sigma.M - (Delta/2)(Mz^2 - 5/4),
with levels, for S = sqrt((2 eta-Delta)^2/4 + 3 eta^2),
    E(+-2) = -3eta/2-Delta/2,  E(+-1) = eta/2 -+ S,
    E(0) = eta/2+Delta/2 -+ 2eta,
and a dark +-2 ground doublet when eta > 0 and Delta > 0.
eta: exchange energy; Delta: crystal-field plus shape splitting of the hole.
R0, R2: radial hole functions; T(n) = (n.J)^2 - 5/4; beta = m_lh/m_hh.
mu: ellipticity, axis ratio c/b = 1 + mu at fixed volume.
Internal length unit: radius a; internal energy unit: hbar^2/(2 m0 a^2).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, cholesky, solve_triangular
from scipy.optimize import brentq
from scipy.special import spherical_jn as jn, gamma as gamma_fn

# ---------- spin matrices ----------
def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j*(j + 1) - m[1:]*(m[1:] + 1)), 1).astype(complex)
    down = up.conj().T
    return [(up + down)/2, (up - down)/2j, np.diag(m).astype(complex)]

J = spin_matrices(1.5)
half = spin_matrices(0.5)
one2, one4 = np.eye(2), np.eye(4)
Q = J[2] @ J[2] - 1.25*one4
sigma_dot_M = sum(np.kron(2*half[i], J[i]) for i in range(3))
N_total = np.kron(half[2], one4) + np.kron(one2, J[2])

def T_of(n):
    nj = sum(n[i]*J[i] for i in range(3))
    return nj @ nj - 1.25*one4

# ---------- derived hole functions and coefficients ----------
x_gl, w_gl = np.polynomial.legendre.leggauss(80)
r, wr = (x_gl + 1)/2, w_gl/2

def hole_solution(g1, g):
    beta = (g1 - 2*g)/(g1 + 2*g)
    sb = np.sqrt(beta)
    phi = brentq(lambda x: jn(0, x)*jn(2, sb*x) + jn(2, x)*jn(0, sb*x),
                 np.pi, 5.7634)
    q = sb*phi
    ratio = jn(0, phi)/jn(0, q)
    R0 = jn(0, phi*r) - ratio*jn(0, q*r)
    R2 = -jn(2, phi*r) - ratio*jn(2, q*r)
    norm = np.sqrt(np.sum(wr*r**2*(R0**2 + R2**2)))
    d0 = (phi*jn(0, phi, True) - ratio*q*jn(0, q, True))/norm
    d2 = (-phi*jn(2, phi, True) - ratio*q*jn(2, q, True))/norm
    R0, R2 = R0/norm, R2/norm
    energy = (g1 - 2*g)*phi**2
    v = np.sum(wr*r**2*(R0**2 - 0.6*R2**2))
    slope = 4/15*(2*g1*d0*d2 - 2*g*(d0**2 + d2**2))
    chi = np.sum(wr*np.sin(np.pi*r)**2*(R0**2 + 0.2*R2**2))/6
    return dict(beta=beta, phi=phi, R0=R0, R2=R2, E=energy, v=v,
                slope=slope, u=slope/(2*energy), chi=chi)

# ---------- independent Rayleigh-Ritz solver in ball or ellipsoid ----------
def ball_matrices(degrees):
    top = max(degrees) + 2
    exps = [(a, b, c) for a in range(top + 1) for b in range(top + 1 - a)
            for c in range(top + 1 - a - b)]
    index = {e: k for k, e in enumerate(exps)}
    monos = [e for e in exps if sum(e) in degrees]
    coef = np.zeros((len(monos), len(exps)))
    for k, e in enumerate(monos):            # (1 - r^2) times a monomial
        coef[k, index[e]] += 1
        for i in range(3):
            f = list(e)
            f[i] += 2
            coef[k, index[tuple(f)]] -= 1
    grads = []
    for i in range(3):
        d = np.zeros((len(exps), len(exps)))
        for e, k in index.items():
            if e[i] > 0:
                f = list(e)
                f[i] -= 1
                d[k, index[tuple(f)]] = e[i]
        grads.append(coef @ d)
    ex = np.array(exps)
    p = ex[:, None, :] + ex[None, :, :]
    total = p.sum(axis=2)
    moment = 2*np.prod(gamma_fn((p + 1)/2), axis=2)
    moment = moment/gamma_fn((total + 3)/2)/(total + 3)
    moment = moment*np.all(p % 2 == 0, axis=2)
    overlap = coef @ moment @ coef.T
    scale = 1/np.sqrt(np.diag(overlap))
    low = cholesky(overlap*np.outer(scale, scale), lower=True)
    trans = solve_triangular(low, np.diag(scale), lower=True)
    grads = [trans @ gmat for gmat in grads]
    return [[grads[i] @ moment @ grads[j].T for j in range(3)]
            for i in range(3)]

even_space = ball_matrices([0, 2, 4, 6, 8])
odd_space = ball_matrices([1, 3, 5, 7])

def ritz(space, g1, g, mu=0.0, crystal=0.0):
    stretch = [(1 + mu)**(-1/3)]*2 + [(1 + mu)**(2/3)]
    size = space[0][0].shape[0]
    ham = np.kron(np.eye(size), -crystal/2*Q)
    for i in range(3):
        for j in range(3):
            mass = (g1 + 2.5*g)*(i == j)*one4 - g*(J[i] @ J[j] + J[j] @ J[i])
            ham = ham + np.kron(space[i][j]/(stretch[i]*stretch[j]), mass)
    ham = (ham + ham.conj().T)/2
    e, vec = eigh(ham, subset_by_index=[0, 5])
    q_mean = [np.vdot(vec[:, k], np.kron(np.eye(size), Q) @ vec[:, k]).real
              for k in range(4)]
    return e, np.array(q_mean)

def splitting(result):                       # E(|M|=1/2) - E(|M|=3/2)
    e, q_mean = result
    order = np.argsort(q_mean)
    return e[order[:2]].mean() - e[order[2:]].mean()

# ---------- example parameters (rough typical CdSe values) ----------
g1, g = 2.0, 0.56
radius, mu = 2.0, 0.10                       # nm, dimensionless
crystal_meV, ST_meV, a_ex = 25.0, 0.13, 5.6  # meV, meV, nm
LT_meV, eps_r, so_meV = 1.0, 9.0, 420.0
m_e, barrier_eV = 0.13, 4.0
unit_nm2 = const.hbar**2/(2*const.m_e)/const.e*1e3*1e18   # meV nm^2
unit = unit_nm2/radius**2
h = hole_solution(g1, g)

# hole energy, crystal-field factor and shape splitting at two mass ratios
for gg in (g, 0.9):
    s = hole_solution(g1, gg)
    sphere = ritz(even_space, g1, gg)
    assert abs(sphere[0][0]/s['E'] - 1) < 1e-5
    assert np.ptp(sphere[0][:4]) < 1e-5*s['E']
    d = 0.05
    v_num = (splitting(ritz(even_space, g1, gg, crystal=d))
             - splitting(ritz(even_space, g1, gg, crystal=-d)))/(2*d)
    assert abs(v_num - s['v']) < 1e-3
    d = 0.01
    slope_num = (splitting(ritz(even_space, g1, gg, mu=d))
                 - splitting(ritz(even_space, g1, gg, mu=-d)))/(2*d)
    assert abs(slope_num - s['slope']) < 1e-3*s['E']
    if gg == g:
        v_example, slope_example, sphere_example = v_num, slope_num, sphere

# ---------- pair states from p orbitals and spins ----------
L1 = spin_matrices(1)
lower = sum(c*(np.kron(L1[i], one2) + np.kron(np.eye(3), half[i]))
            for i, c in ((0, 1), (1, -1j)))
state = np.zeros(6, complex)
state[0] = 1
columns = []
for _ in range(4):
    columns.append(state/np.linalg.norm(state))
    state = lower @ columns[-1]
quartet = np.array(columns).T
p_orb = [np.array([-1, 0, 1])/np.sqrt(2), 1j*np.array([1, 0, 1])/np.sqrt(2),
         np.array([0, 1, 0])]
bright = []
for p in p_orb:                              # spin singlet times p orbital
    full = (np.kron([1, 0], np.kron(p, [0, 1]))
            - np.kron([0, 1], np.kron(p, [1, 0])))/np.sqrt(2)
    bright.append(np.kron(one2, quartet).conj().T @ full)
P8 = sum(np.outer(b, b.conj()) for b in bright)
assert np.allclose(P8, (np.eye(8) - 2/3*sigma_dot_M)/4)

# ---------- exchange and crystal field by three-dimensional quadrature ------
ct, wt = np.polynomial.legendre.leggauss(6)
directions = []
for c, w in zip(ct, wt):
    for az in 2*np.pi*np.arange(12)/12:
        st = np.sqrt(1 - c*c)
        directions.append((w/24, T_of((st*np.cos(az), st*np.sin(az), c))))
avg_T = sum(w*T for w, T in directions)
assert np.allclose(avg_T, 0)
for i in range(3):
    assert np.allclose(sum(w*T @ J[i] @ T for w, T in directions), J[i]/5)
assert np.allclose(sum(w*T @ Q @ T for w, T in directions), -0.6*Q)

# contact strength from the bulk A exciton: bright (down,3/2), dark (up,3/2)
contact = ST_meV*np.pi*a_ex**3/(P8[4, 4] - P8[0, 0]).real     # meV nm^3
rho_e = np.sin(np.pi*r)**2/(2*np.pi*r**2)
exchange8 = np.zeros((8, 8), complex)
crystal4 = np.zeros((4, 4), complex)
for w, T in directions:
    for k in range(len(r)):
        F = h['R0'][k]*one4 + h['R2'][k]*T
        F8 = np.kron(one2, F)
        exchange8 += w*wr[k]*r[k]**2*rho_e[k]*(F8 @ P8 @ F8)
        crystal4 += w*wr[k]*r[k]**2*(F @ Q @ F)
exchange8 *= contact/radius**3

def eta_delta(a):
    eta = (a_ex/a)**3*ST_meV*h['chi']
    return eta, h['v']*crystal_meV + h['slope']*mu*unit_nm2/a**2

def levels(eta, delta):                      # +-2, +-1L, 0L, +-1U, 0U
    S = np.sqrt((2*eta - delta)**2/4 + 3*eta**2)
    return np.array([-1.5*eta - delta/2, eta/2 - S, delta/2 - 1.5*eta,
                     eta/2 + S, delta/2 + 2.5*eta])

def strengths(eta, delta):
    S = np.sqrt((2*eta - delta)**2/4 + 3*eta**2)
    t = (8*eta - delta)/(8*S)
    return np.array([0, 0.5 - t, 0, 0.5 + t, 1])

eta, delta = eta_delta(radius)
assert eta > 0 and delta > 0
shape_meV = slope_example*mu*unit            # shape part from the Ritz solver
H8 = exchange8 + np.kron(one2, -crystal_meV/2*crystal4 - shape_meV/2*Q)
H8 = H8 - np.trace(H8)/8*np.eye(8)
energy8, vec8 = np.linalg.eigh(H8)
E5, f5 = levels(eta, delta), strengths(eta, delta)
member = [0, 0, 1, 1, 2, 3, 3, 4]
assert np.allclose(energy8, E5[member], atol=0.02)   # Ritz slope is numerical
f_num = np.array([1.5*np.vdot(vec8[:, k], P8 @ vec8[:, k]).real
                  for k in range(8)])
assert np.allclose(f_num, f5[member], atol=2e-3)
N2 = [np.vdot(vec8[:, k], N_total @ N_total @ vec8[:, k]).real
      for k in range(8)]
assert np.allclose(N2, [4, 4, 1, 1, 0, 1, 1, 0], atol=1e-8)

# ground state for both signs of Delta, and limits of the dark-bright gap
rng = np.random.default_rng(3)
for _ in range(200):
    et, de = rng.uniform(0.1, 5), rng.uniform(0.1, 20)
    for sign, expected in ((1, 4), (-1, 0)):
        ham = -et*sigma_dot_M - sign*de/2*np.kron(one2, Q)
        e, vec = np.linalg.eigh(ham)
        g0 = vec[:, 0]
        assert abs(np.vdot(g0, N_total @ N_total @ g0).real - expected) < 1e-7
        assert abs(np.vdot(g0, P8 @ g0)) < 1e-9
        assert np.allclose(e, np.sort(levels(et, sign*de)[member]))
        if sign == 1:
            assert np.all(np.diff(levels(et, de)) > 0)
for et, de, limit in ((1, 1e4, 3), (1e4, 1, 0.75)):
    e = np.linalg.eigvalsh(-et*sigma_dot_M - de/2*np.kron(one2, Q))
    assert abs(e[2] - e[0] - limit) < 2e-3

# ---------- long-range exchange: acts on total spin 1 only ----------
spin2 = np.eye(8) - 1.5*P8                   # projector on total spin 2
for _ in range(5):
    k_hat = rng.normal(size=3)
    k_hat /= np.linalg.norm(k_hat)
    row = sum(k_hat[i]*bright[i].conj() for i in range(3))
    row_T = row @ np.kron(one2, T_of(k_hat))
    assert np.allclose(row_T, -row) and np.allclose(row_T @ spin2, 0)
k_grid = np.linspace(0, 60, 1201)
env = np.sqrt(rho_e)*np.sqrt(4*np.pi)*wr*r**2
kr = np.outer(k_grid, r)
amp = jn(0, kr) @ (env*h['R0']) + jn(2, kr) @ (env*h['R2'])
long_integral = np.trapezoid(k_grid**2*amp**2, k_grid) if hasattr(
    np, 'trapezoid') else np.trapz(k_grid**2*amp**2, k_grid)
dipole_strength = 4/3*np.pi*a_ex**3*LT_meV   # meV nm^3
E_long = dipole_strength/radius**3/3*long_integral/(2*np.pi**2)
eta_long = E_long/4
E5_long = levels(eta + eta_long, delta)

# ---------- other neglected effects ----------
V_nm = barrier_eV*1e3/unit_nm2               # 2 m0 V / hbar^2 in nm^-2
def wall(k):
    kappa = np.sqrt(V_nm - k*k/m_e)
    return (k/np.tan(k*radius) - 1/radius)/m_e + kappa + 1/radius
k_in = brentq(wall, np.pi/2/radius, 0.9999*np.pi/radius)
kappa = np.sqrt(V_nm - k_in**2/m_e)
outside = np.sin(k_in*radius)**2/(2*kappa)
norm_e = radius/2 - np.sin(2*k_in*radius)/(4*k_in) + outside
mix = h['R0']**2 + 0.2*h['R2']**2
leak_ratio = (np.sum(wr*np.sin(k_in*radius*r)**2*mix)*radius/2/norm_e
              / np.sum(wr*np.sin(np.pi*r)**2*mix))
Pe = 2*np.sin(np.pi*r)**2*wr
Ph = r**2*(h['R0']**2 + h['R2']**2)*wr
coulomb_nm = const.e/(4*np.pi*const.epsilon_0)*1e12           # meV nm
coulomb = coulomb_nm/(eps_r*radius)*(Pe @ (1/np.maximum.outer(r, r)) @ Ph)
full_split = unit*splitting(ritz(even_space, g1, g, mu, crystal_meV/unit))
even_gap = unit*(sphere_example[0][4] - sphere_example[0][0])
odd_gap = unit*(ritz(odd_space, g1, g)[0][0] - sphere_example[0][0])
electron_gap = unit/m_e*(brentq(lambda x: jn(1, x), 4, 5)**2 - np.pi**2)
k_B = const.k/const.e*1e3                    # meV/K
def dark_population(temp):
    weight = np.array([2, 2, 1, 2, 1])*np.exp(-(E5 - E5[0])/(k_B*temp))
    return weight[0]/weight.sum()
def u_of_beta(b):
    return hole_solution(2.0, (1 - b)/(1 + b))['u']
beta_zero = brentq(u_of_beta, 0.05, 0.28)
overlap = np.sum(wr*np.sqrt(2)*np.sin(np.pi*r)*r*h['R0'])**2

# ---------- printed numbers ----------
print(f"Inputs (rough CdSe): gamma1 = {g1:.2f}, gamma = {g:.2f}")
print(f"Radius a = {radius:.1f} nm, ellipticity mu = {mu:.2f}")
print(f"Bulk crystal splitting = {crystal_meV:.0f} meV")
print(f"Bulk exchange splitting = {ST_meV:.2f} meV, a_ex = {a_ex:.1f} nm")
print(f"Mass ratio beta = {h['beta']:.3f}, m_hh = {1/(g1-2*g):.3f} m0")
print(f"Hole root phi = {h['phi']:.4f}")
print(f"Hole energy, formula = {h['E']*unit:.3f} meV")
print(f"Hole energy, Ritz = {sphere_example[0][0]*unit:.3f} meV")
print(f"L=2 weight of hole = {np.sum(wr*r**2*h['R2']**2):.4f}")
print(f"v: formula {h['v']:.4f}, Ritz {v_example:.4f}")
print(f"u: formula {h['u']:.4f}, Ritz {slope_example/(2*h['E']):.4f}")
print(f"u changes sign at beta = {beta_zero:.3f}")
print(f"chi = {h['chi']:.4f}")
print(f"Electron-hole overlap squared = {overlap:.4f}")
print(f"Crystal part of Delta = {h['v']*crystal_meV:.2f} meV")
print(f"Shape part of Delta = {h['slope']*mu*unit:.2f} meV")
print(f"Delta = {delta:.2f} meV, eta = {eta:.3f} meV")
for name, en, fn, st in zip(("+-2", "+-1L", "0L", "+-1U", "0U"), E5,
                            energy8[[0, 2, 4, 5, 7]], f5):
    print(f"Level {name}: {en:.3f} meV (quadrature {fn:.3f}), f = {st:.3f}")
print(f"Dark-bright gap = {E5[1]-E5[0]:.3f} meV")
print(f"Gap / k_B = {(E5[1]-E5[0])/k_B:.1f} K")
mu_flip = -h['v']*crystal_meV/(h['slope']*unit)
print(f"Delta = 0 at this radius for mu = {mu_flip:.3f} (first order)")
a_flip = np.sqrt(-h['slope']*mu*unit_nm2/(h['v']*crystal_meV))
print(f"Delta = 0 at this mu for a = {a_flip:.2f} nm (first order)")
for a in (1.5, 2.0, 3.0, 4.0):
    et, de = eta_delta(a)
    lv = levels(et, de)
    print(f"a = {a:.1f} nm: eta {et:.3f}, Delta {de:.2f}, gap "
          f"{lv[1]-lv[0]:.3f} meV; f(+-1L) {strengths(et, de)[1]:.3f}")
print("Neglected effects, for the example's numbers:")
print(f"Long-range exchange (LT = {LT_meV:.1f} meV): adds {eta_long:.2f} meV"
      " to eta")
print(f"Gap with long-range exchange = {E5_long[1]-E5_long[0]:.2f} meV")
print(f"Barrier {barrier_eV:.0f} eV, m_e = {m_e:.2f} m0: eta times"
      f" {leak_ratio:.3f}")
print(f"Electron probability outside = {outside/norm_e:.4f}")
print(f"Coulomb energy (eps = {eps_r:.0f}) = {coulomb:.0f} meV")
print(f"Electron S-P spacing = {electron_gap:.0f} meV")
print(f"Next even hole level above 1S3/2 = {even_gap:.1f} meV")
print(f"Lowest odd hole level minus 1S3/2 = {odd_gap:.1f} meV")
print(f"Delta from full hole diagonalization = {full_split:.2f} meV")
print(f"Hole energy / split-off energy ({so_meV:.0f} meV) ="
      f" {h['E']*unit/so_meV:.2f}")
for temp in (4, 300):
    print(f"Population of +-2 at {temp} K = {dark_population(temp):.4f}")
print("success")
```

Running it gives:

```
Inputs (rough CdSe): gamma1 = 2.00, gamma = 0.56
Radius a = 2.0 nm, ellipticity mu = 0.10
Bulk crystal splitting = 25 meV
Bulk exchange splitting = 0.13 meV, a_ex = 5.6 nm
Mass ratio beta = 0.282, m_hh = 1.136 m0
Hole root phi = 4.5800
Hole energy, formula = 175.821 meV
Hole energy, Ritz = 175.821 meV
L=2 weight of hole = 0.0489
v: formula 0.9217, Ritz 0.9217
u: formula -0.2651, Ritz -0.2651
u changes sign at beta = 0.141
chi = 0.7791
Electron-hole overlap squared = 0.9318
Crystal part of Delta = 23.04 meV
Shape part of Delta = -9.32 meV
Delta = 13.72 meV, eta = 2.223 meV
Level +-2: -10.195 meV (quadrature -10.194), f = 0.000
Level +-1L: -4.915 meV (quadrature -4.915), f = 0.416
Level 0L: 3.525 meV (quadrature 3.524), f = 0.000
Level +-1U: 7.139 meV (quadrature 7.139), f = 0.584
Level 0U: 12.418 meV (quadrature 12.418), f = 1.000
Dark-bright gap = 5.279 meV
Gap / k_B = 61.3 K
Delta = 0 at this radius for mu = 0.247 (first order)
Delta = 0 at this mu for a = 1.27 nm (first order)
a = 1.5 nm: eta 5.270, Delta 6.47, gap 4.422 meV; f(+-1L) 0.023
a = 2.0 nm: eta 2.223, Delta 13.72, gap 5.279 meV; f(+-1L) 0.416
a = 3.0 nm: eta 0.659, Delta 18.90, gap 1.903 meV; f(+-1L) 0.692
a = 4.0 nm: eta 0.278, Delta 20.71, gap 0.822 meV; f(+-1L) 0.729
Neglected effects, for the example's numbers:
Long-range exchange (LT = 1.0 meV): adds 4.68 meV to eta
Gap with long-range exchange = 8.71 meV
Barrier 4 eV, m_e = 0.13 m0: eta times 0.558
Electron probability outside = 0.0261
Coulomb energy (eps = 9) = 148 meV
Electron S-P spacing = 756 meV
Next even hole level above 1S3/2 = 148.1 meV
Lowest odd hole level minus 1S3/2 = 30.3 meV
Delta from full hole diagonalization = 14.44 meV
Hole energy / split-off energy (420 meV) = 0.42
Population of +-2 at 4 K = 1.0000
Population of +-2 at 300 K = 0.3534
success
```
